# The donor level of germanium's direct valley

## Problem

Lightly doped n-type germanium is held at 10 K. Its lowest conduction-band minima are the four L valleys. The direct valley, at Γ, has its edge $\Delta=150$ meV higher. A donor core carries one net positive charge and attracts electrons of either kind of valley.

Use these rough typical parameters: Γ mass $m=0.038$, static dielectric constant $\varepsilon=16$, L masses $m_l=1.59$ (along the valley axis) and $m_t=0.082$ (across it), and lattice constant 0.566 nm.

(a) How strongly is an electron bound when its state is built from the Γ valley, measured from the Γ edge?

(b) Is that state stationary, or does it decay? If it decays, what is its width?

(c) Can the level be resolved from the Γ edge?

Hartree atomic units are used in the algebra, so masses are in electron masses and lengths in bohr. Energies $E$ are measured from the L edge unless another zero is named. One electron is present on the donor, its spin is conserved, and both kinds of valley are parabolic.

## First estimate by scaling

**Binding.** An electron confined within a length $a$ has momentum of order $1/a$. Relative to the Γ edge its energy is roughly

$$W(a)=\frac{1}{2ma^2}-\frac{1}{\varepsilon a}.$$

Setting $W'(a)=-1/(ma^3)+1/(\varepsilon a^2)=0$ gives $a=\varepsilon/m$. Substitution gives

$$W=\frac{m}{2\varepsilon^2}-\frac{m}{\varepsilon^2}=-\frac{m}{2\varepsilon^2}.$$

The light mass and the strong screening both enlarge the orbit: $a=16/0.038=421$ bohr, or 22.3 nm. The binding is $0.038/(2\times256)=7.42\times10^{-5}$ hartree, or **2.02 meV**.

**Position.** The state therefore lies about $150-2=148$ meV above the L edge, at an energy where L-valley states exist. Whether it decays depends on a coupling between the valleys.

**Width.** Let a short-range part of the donor potential, of integrated strength $U$ (energy times volume), connect Γ to L. The probability density of the orbit at the donor is of order $1/a^3$. A decay width is of order (coupling)$^2$ times density of final states, so

$$\Gamma_{\rm scale}\sim \frac{U^2g}{a^3},$$

where $g$ is the L density of states per spin, valley and volume.

To find $g$, count wavevectors. The surface of energy $E$ is an ellipsoid with semi-axes $\sqrt{2m_tE}$ (twice) and $\sqrt{2m_lE}$. The number of states per volume inside it is

$$N(E)=\frac{1}{(2\pi)^3}\frac{4\pi}{3}(2E)^{3/2}m_d^{3/2},\qquad m_d=(m_lm_t^2)^{1/3}=0.220.$$

Differentiating gives

$$g(E)=\frac{dN}{dE}=\frac{m_d^{3/2}\sqrt{2E}}{2\pi^2}=\frac{m_dk}{2\pi^2},\qquad k=\sqrt{2m_dE}.$$

At 148 meV, $E=5.44\times10^{-3}$ hartree and $k=0.0490$, so $g=5.46\times10^{-4}$ per hartree bohr$^3$.

For $U$, take the Fourier component of the screened point charge at the wavevector separating Γ from L, $q=\sqrt3\,\pi/a_{\rm lat}=0.509$ bohr$^{-1}$:

$$U=\frac{4\pi}{\varepsilon q^2}=3.03\ \text{hartree bohr}^3.$$

This sets the overlap of the periodic Bloch factors to one and keeps the static $\varepsilon$ at a short wavelength; both are crude. Then

$$\Gamma_{\rm scale}\sim\frac{(3.03)^2(5.46\times10^{-4})}{(421)^3}
=6.7\times10^{-11}\ \text{hartree},$$

or about 0.002 μeV.

## Solution of the model

### The hydrogenic level

The slowly varying envelope $F$ of the Γ state satisfies

$$\left[-\frac{1}{2m}\nabla^2-\frac{1}{\varepsilon r}\right]F=WF,$$

with $W$ measured from the Γ edge. Try $F=F(0)e^{-r/a}$. For a spherical function $\nabla^2F=F''+2F'/r$, so

$$-\frac{1}{2m}\left(\frac1{a^2}-\frac{2}{ar}\right)-\frac1{\varepsilon r}=W .$$

This must hold at every $r$. The $1/r$ terms require $1/(ma)=1/\varepsilon$, hence $a=\varepsilon/m$. The constant terms give $W=-1/(2ma^2)=-m/(2\varepsilon^2)$. The function has no node, so it is the ground state of this equation. With $R$ denoting the binding,

$$R=\frac{m}{2\varepsilon^2}=2.02\ \text{meV},\qquad E_d=\Delta-R\approx148\ \text{meV}.$$

Normalization requires

$$1=|F(0)|^2\,4\pi\int_0^\infty r^2e^{-2r/a}dr
=|F(0)|^2\,4\pi\,\frac{2}{(2/a)^3}=|F(0)|^2\pi a^3,$$

and therefore $|F(0)|^2=1/(\pi a^3)$.

The donor's own ground state belongs to the L valleys. For one valley with axis $z$, use the trial envelope $e^{-s}$, where $s^2=(x^2+y^2)/a_t^2+z^2/a_l^2$. In the stretched coordinates $x/a_t,\,y/a_t,\,z/a_l$ it is spherical. Each squared derivative then averages to one third of the inverse squared length, so

$$\langle T\rangle=\frac16\left(\frac{2}{m_ta_t^2}+\frac{1}{m_la_l^2}\right).$$

For the attraction, write $r=s\sqrt{a_t^2(1-u^2)+a_l^2u^2}$, with $u$ the cosine of the polar angle in stretched space. The radial average of $1/s$ is $\int se^{-2s}ds/\int s^2e^{-2s}ds=1$. With $c^2=a_t^2-a_l^2$, this leaves

$$\left\langle\frac1r\right\rangle=\int_0^1\frac{du}{\sqrt{a_t^2-c^2u^2}}=\frac{\arcsin(c/a_t)}{c}.$$

Minimizing $\langle T\rangle-\langle1/r\rangle/\varepsilon$ gives $a_t=6.42$ nm, $a_l=2.28$ nm and an energy 9.06 meV below the L edge. By the variational principle, the ground state of this one-valley model lies at or below that energy. The 2 meV is thus not the donor's ionization energy: the Γ level lies about 157 meV above the variational L level.

### From embedded level to resonance

Lying inside a continuum does not by itself make a state decay. Without intervalley coupling, the Γ state would be a bound state embedded in the L continuum, with infinite lifetime.

Symmetry permits the coupling. About a substitutional site, the Γ state is totally symmetric. The four L valleys are permuted by the site's symmetry operations, and their equal-weight sum is also totally symmetric. If each valley couples with amplitude $V$, this sum couples with $\frac12(4V)=2V$. Its squared coupling is $4|V|^2$, the same as adding four separate valley contributions.

Let $|d\rangle$ be the Γ state and $|j\rangle$ the L continuum states, already distorted by the donor's Coulomb field, with energies $E_j$ and $V_j=\langle j|H|d\rangle$. The resolvent $G$ obeys $(E-H)G=1$, whose components are

$$(E-E_d)G_{dd}-\sum_jV_j^*G_{jd}=1,\qquad
(E-E_j)G_{jd}-V_jG_{dd}=0.$$

Solving the second for $G_{jd}$ and inserting it in the first gives

$$G_{dd}=\frac{1}{E-E_d-\Sigma(E)},\qquad
\Sigma(E)=\sum_j\frac{|V_j|^2}{E-E_j}.$$

For outgoing waves $E$ is replaced by $E+i0$. Since $\operatorname{Im}[1/(x+i0)]=-\pi\delta(x)$,

$$\operatorname{Im}\Sigma(E)=-\pi\sum_j|V_j|^2\delta(E-E_j)\equiv-\frac{\Gamma}{2}.$$

When $\Sigma$ varies little across the width, $G_{dd}$ has a pole at $E_r-i\Gamma/2$, with $E_r=E_d+\operatorname{Re}\Sigma$. The spectral density is

$$-\frac1\pi\operatorname{Im}G_{dd}=\frac{1}{2\pi}\frac{\Gamma}{(E-E_r)^2+\Gamma^2/4},$$

a line of full width $\Gamma$ at half maximum. The amplitude decays as $e^{-\Gamma t/2}$ and the probability as $e^{-\Gamma t}$. This is the resonance. It needs two things: a level above the L edge, so that the delta function can be satisfied, and a nonzero $V_j$ at that energy.

### The elastic width

The coupling acts over a range much shorter than either envelope, so $V_j=UF(0)\psi_j^*(0)$. A plane wave in volume $\mathcal V$ would have $|\psi_j(0)|^2=1/\mathcal V$. The donor's attraction multiplies this by a factor $S$, found here with the isotropic mass $m_d$ in place of the ellipsoidal one.

With $\eta=m_d/(\varepsilon k)$, the continuum equation is $(\nabla^2+k^2+2\eta k/r)\psi=0$. Put $\psi=\mathcal N e^{ikz}f(\xi)$ with $\xi=r-z$. Since $|\nabla\xi|^2=2\xi/r$, $\nabla^2\xi=2/r$ and $\partial_z\xi=-\xi/r$, multiplying by $r/2$ gives

$$\xi f''+(1-ik\xi)f'+\eta kf=0.$$

In the variable $t=ik\xi$ this is Kummer's equation, $t\ddot f+(1-t)\dot f-i\eta f=0$, whose regular solution is $M(i\eta,1,t)$, equal to one at the donor. Far away, its unscattered part is $(-t)^{-i\eta}/\Gamma_E(1-i\eta)$, where $\Gamma_E$ is Euler's gamma function. Because $-t=|t|e^{-i\pi/2}$, that part has modulus $e^{-\pi\eta/2}/|\Gamma_E(1-i\eta)|$. Unit incident amplitude fixes $\mathcal N$, and $|\Gamma_E(1-i\eta)|^2=\pi\eta/\sinh\pi\eta$, so

$$S=|\mathcal N|^2=e^{\pi\eta}\frac{\pi\eta}{\sinh\pi\eta}
=\frac{2\pi\eta}{1-e^{-2\pi\eta}}.$$

Here $\eta=0.220/(16\times0.0490)=0.281$ and $S=2.13$. Summing over final states of four valleys gives

$$\Gamma=2\pi\cdot4\,U^2|F(0)|^2gS=\frac{8U^2gS}{a^3}.$$

The screened point charge gives $\Gamma=0.031$ μeV. Its Fourier component was taken at $q$ alone; including the final electron's wavevector, measured from L, would raise this width by about a quarter if the L state is taken as one plane wave, and by about 15% if it is the in-phase sum of the waves at the two equivalent points $+L$ and $-L$.

A second estimate of $U$ uses the chemical core. Suppose that the core lowers an L donor's symmetric ground state by 4 meV, a rough arsenic-like value. To first order the shift is $4U|F_L(0)|^2$, with $|F_L(0)|^2=1/(\pi a_t^2a_l)$; the factor 4 comes from the equal-weight sum. This gives $U=73$ hartree bohr$^3$. If the same strength connects Γ to L, then $\Gamma=18$ μeV. The two values differ by a factor of about 580 because $\Gamma\propto U^2$. They indicate a scale and are not bounds, but both are far below $R$. The second is also only first order in a core shift that is not small beside the 9 meV binding. The size of this error shows in a version with the isotropic L mass $m_d$, where the first-order recipe gives 6.6 μeV. There, fitting the 4 meV shift exactly with a Gaussian core of range 2 to 10 bohr, and letting the core distort the L continuum too, gives about 3 μeV.

The pole and the width formula were tested in a scaled two-channel model. The Γ mass and $\varepsilon$ were 1, the L mass 1.5, the L edge 2 hartree below the Γ edge, and the coupling $0.1\,e^{-(r/0.3)^2}$. Rotating $r$ into the complex plane makes the outgoing wave decay and exposes the pole as an eigenvalue. Its width was $5.102\times10^{-5}$ at rotation angles of both 0.25 and 0.35 rad; $2\pi|V|^2$ with energy-normalized Coulomb waves gave $5.101\times10^{-5}$. With the L edge moved to 1 hartree above the Γ edge and the coupling unchanged, the result was $-1.3\times10^{-9}$. A negative number cannot be a decay width; this is zero to within $3\times10^{-5}$ of the open-channel width.

The threshold limit is less obvious. As $k\to0$, $g$ vanishes but $S\to2\pi\eta$ diverges, and

$$gS\to\frac{m_dk}{2\pi^2}\,\frac{2\pi m_d}{\varepsilon k}=\frac{m_d^2}{\pi\varepsilon}.$$

A level brought down towards the L edge therefore keeps a finite width in this model. Below the edge it meets discrete L donor levels and mixes with them instead of decaying elastically.

### Phonon emission

The electron can also reach L by emitting a phonon of energy $\omega$. Let the interaction be $D$ times the lattice displacement. For one mode in a crystal of mass density $\rho$, the squared matrix element for emission is $D^2(n+1)/(2\rho\mathcal V\omega)$, where $n$ is the thermal phonon number; for absorption $n+1$ becomes $n$. Summed over phonon wavevectors, the Γ envelope contributes its normalization, one, for each plane-wave final state. Multiplying by $2\pi$ and by the $\mathcal Vg$ final states per energy in each of four valleys gives

$$\Gamma_{\rm ph}=\frac{4\pi D^2}{\rho\omega}\big[(n+1)g(E_d-\omega)+n\,g(E_d+\omega)\big].$$

Take the rough values $D=4\times10^8$ eV/cm $=0.0778$ hartree/bohr, $\omega=27$ meV $=9.92\times10^{-4}$ hartree, and $\rho=5323$ kg/m$^3$ $=866$ electron masses per bohr$^3$. At 10 K $n$ is negligible, and $g(E_d-\omega)=5.46\times10^{-4}\sqrt{121/148}=4.94\times10^{-4}$. Hence

$$\Gamma_{\rm ph}=\frac{4\pi(0.0778)^2(4.94\times10^{-4})}{866\times9.92\times10^{-4}}
=4.4\times10^{-5}\ \text{hartree}=1.2\ \text{meV},$$

a lifetime of about 550 fs. At 300 K, with the band parameters held fixed, the width is 2.6 meV.

## Comparison

The scaling binding equals the solution of the envelope equation, prefactor included. The reason is that the hydrogenic 1s state has $\langle p^2\rangle=1/a^2$ and $\langle1/r\rangle=1/a$, the two values assumed in the estimate.

The scaling width has the right dependence on $U$, $g$ and $a$, but is too small by the factor $8S=17$. Of this, $2\pi$ comes from the decay rate, 4 from the valleys, $1/\pi$ from the orbital normalization and 2.13 from Coulomb attraction. The larger omission was the phonon channel, which exceeds even the 18 μeV elastic estimate by a factor of about 65.

This answers (c). At 10 K the phonon width is 0.59 of the binding. If every Γ state is given this width, the Γ part of the spectral density at the donor site shows the level as a broad peak, separated from the Γ edge by a dip. The L continuum adds a smooth background about 70 times larger there. The level can therefore be resolved by a probe that singles out the Γ part, provided that no other broadening intervenes. At 300 K the width exceeds the binding: the Γ part has no dip below the edge, only a broad hump. The hump still peaks about $0.94R$ below the edge, falls by roughly a quarter to a shallow minimum about $0.7R$ inside the band, and then rises with the continuum. Since $\Gamma_{\rm ph}\propto D^2$, halving the rough value of $D$ would reduce the cold width to 0.3 meV, while doubling it would give 4.8 meV and merge the level with the edge. The answer for 10 K therefore depends on $D$.

## Where the model applies

Corrections to the binding itself are small here. For a nonparabolic band with $W(1+W/E_g)=T$, the leading correction from the dispersion alone is $-\langle T^2\rangle/E_g$. From $TF=(-R+1/\varepsilon r)F$, with $1/(\varepsilon a)=2R$ and $\langle1/r^2\rangle=2/a^2$, one finds $\langle T^2\rangle=R^2-4R^2+8R^2=5R^2$. For $E_g=0.90$ eV this term is $-0.023$ meV, about 1% of $R$. Band mixing by the varying donor potential adds a term of the same order, $R^2/E_g$, which is omitted here, so the number indicates only a scale. To first order, the core strength $U=73$ would lower the Γ level by about 0.008 meV. In second order, coupling to the L valleys lowers it further by an amount that depends on the range of the core: about 0.004 meV for a Gaussian range of 10 bohr and 0.04 meV for 2 bohr, with an isotropic L mass and the core's action within the L valleys left out. For these ranges the two shifts together are about 2% of $R$ or less. With the core fitted exactly to the 4 meV shift and acting within the L valleys too, they total less than 0.005 meV.

The parameters are typical of lightly doped, cold germanium. At $10^{14}$ donors per cm$^3$, the mean spacing $n_d^{-1/3}$ is nearly ten orbital radii. Free carriers would remove the bound state when their screening length fell below $0.84a=18.7$ nm; at 10 K this needs $2.2\times10^{15}$ cm$^{-3}$, more than these donors can supply. The thermal energy, 0.86 meV, cannot populate a level at least about 157 meV above the donor ground state, so light or injection must do so.

Heavily doped germanium devices break the isolated-donor assumption. At $10^{19}$ cm$^{-3}$ the spacing is about one fifth of $a$, and the 2 meV level has no separate meaning. A strong junction field does the same. The field drop across one radius reaches the binding at $R/(ea)=0.9$ kV/cm. The top of the barrier along the field falls to the unshifted level at one eighth of this, about 0.11 kV/cm, but the width from field ionization is then only about $0.002R$, negligible beside the phonon width. It grows to about $0.24R$ at 0.36 kV/cm, $0.5R$ at 0.54 kV/cm and $1.1R$ at 0.9 kV/cm. Added to the cold phonon width, it brings the total to the binding near 0.5 kV/cm. The remaining values are in the numerical output.

## Calculated quantities

```
Gamma mass: 0.038 electron masses
Dielectric constant: 16.0
L masses, long. and transv.: 1.59, 0.082 electron masses
L density-of-states mass per valley: 0.2203 electron masses
Gamma edge above L edge: 150.0 meV
Gamma donor binding: 7.4219e-05 hartree
Gamma donor binding: 2.020 meV
Binding from radial mesh: 2.01958 meV
Shift on halving the mesh: 3.8e-05 meV
Gamma donor radius: 421.1 bohr = 22.28 nm
Resonance above L edge: 147.98 meV
L donor binding, variational: 9.06 meV
L donor lengths, transv. and long.: 6.42, 2.28 nm
Resonance above L donor level: 157.0 meV
Model pole width, angle 0.25: 5.1023e-05 scaled hartree
Model pole width, angle 0.35: 5.1023e-05 scaled hartree
Model golden-rule width: 5.1013e-05 scaled hartree
Model width, L channel closed: -1.3e-09 scaled hartree
Lattice constant: 0.566 nm
L wavevector: 0.5087 inverse bohr
L density of states: 5.463e-04 per hartree bohr^3
Coulomb enhancement S: 2.131
Contact strength, screened point charge: 3.03 hartree bohr^3
Assumed L central-cell shift: 4.0 meV
Contact strength, central-cell estimate: 73.1 hartree bohr^3
Elastic width, point charge: 0.0313 micro-eV
Elastic width, central cell: 18.14 micro-eV
Phonon energy: 27.0 meV
Intervalley deformation potential: 4.0e+08 eV/cm
Mass density: 5323 kg/m3
Phonon width at 10 K: 1.19 meV
Phonon-limited lifetime at 10 K: 553 fs
Phonon width at 300 K: 2.61 meV
Cold phonon width / binding: 0.59
Direct gap for nonparabolicity: 0.90 eV
Nonparabolic energy shift, estimate: -0.023 meV
Gamma central-cell shift size: 0.008 meV
Thermal energy at 10 K: 0.862 meV
Thermal energy at 300 K: 25.85 meV
Critical screening length / radius: 0.8399
Critical screening length: 18.71 nm
Critical free density at 10 K: 2.18e+15 cm^-3
Donor density: 1.0e+14 cm^-3
Donor density^(1/3) times radius: 0.103
Ionizing field scale: 0.906 kV/cm
```
